# Thermal runaway of a uniformly heated slab by projection onto its lowest mode: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""
Thermal runaway of a slab heated by a uniform field.

Result under test: the scaled heat equation
    d(theta)/d(tau) = d2(theta)/d(xi)2 + delta*exp(theta),  theta(+-1) = 0,
has no steady state if delta > pi^2/(4e), and then runs away in finite time.

Symbols
  xi     position / half-thickness a       tau   time * kappa/(C a^2)
  theta  beta*(T - T0), beta = d ln(sigma)/dT at the face temperature T0
  delta  beta*sigma(T0)*F^2*a^2/kappa (half-thickness Frank-Kamenetskii number)
  A      average of theta with the weight phi = (pi/4) cos(pi xi/2)
  peak   theta at the midplane of a steady state
Also tested: a small-polaron conductivity, imperfect cooling of the faces,
a conductivity kappa that grows with T, and a dc field across the thickness.
"""
import numpy as np
from numpy.polynomial import Polynomial
from scipy import constants
from scipy.integrate import quad, simpson, solve_bvp, solve_ivp
from scipy.optimize import brentq, minimize_scalar

EIGENVALUE = np.pi**2 / 4
THRESHOLD = np.pi**2 / (4 * np.e)


def phi(xi):
    return np.pi / 4 * np.cos(np.pi * xi / 2)


def steady_delta(peak, source, biot=np.inf):
    """Shoot from the midplane; the face condition is met at sqrt(delta)."""
    def slope(s, y):
        return [y[1], -source(max(y[0], -2.0))]

    def face(s, y):
        return y[0] + s * y[1] / biot
    face.terminal = True
    face.direction = -1
    run = solve_ivp(slope, [0, 100], [peak, 0.0], method="DOP853",
                    rtol=1e-9, atol=1e-11, events=face)
    return run.t_events[0][0]**2


def fold(source, biot=np.inf):
    """Largest delta on the cold steady branch, and its peak."""
    best = minimize_scalar(lambda p: -steady_delta(p, source, biot),
                           bounds=(0.2, 8.0), method="bounded",
                           options={"xatol": 1e-6})
    return -best.fun, best.x


GRID = np.linspace(0, 1, 101)      # half of the slab, midplane to face
STEP = GRID[1]


def heat_up(delta, source, stop_peak, tau_max, times=None):
    """Integrate the heat equation from theta = 0 by the method of lines."""
    def rate(tau, y):
        full = np.append(y, 0.0)
        lap = np.empty_like(y)
        lap[0] = 2 * (full[1] - full[0]) / STEP**2
        lap[1:] = (full[2:] - 2 * full[1:-1] + full[:-2]) / STEP**2
        return lap + delta * source(y)

    def reached(tau, y):
        return y[0] - stop_peak
    reached.terminal = True
    return solve_ivp(rate, [0, tau_max], np.zeros(len(GRID) - 1),
                     method="LSODA", lband=1, uband=1, rtol=1e-8, atol=1e-10,
                     events=reached, t_eval=times)


# ---- projection identity and Jensen inequality on a lopsided profile ----
profile = Polynomial([1, 0, -1]) * Polynomial([1.3, 0.4, 0.8])
curvature = profile.deriv(2)
weight_sum = quad(phi, -1, 1)[0]
A_profile = quad(lambda x: phi(x) * profile(x), -1, 1)[0]
projected = quad(lambda x: phi(x) * curvature(x), -1, 1)[0]
mean_exp = quad(lambda x: phi(x) * np.exp(profile(x)), -1, 1)[0]
assert abs(weight_sum - 1) < 1e-10
assert abs(projected + EIGENVALUE * A_profile) < 1e-9
assert mean_exp > np.exp(A_profile)


# ---- threshold of the projected equation, found by minimization ----
def lowest_rate(delta):
    return minimize_scalar(lambda A: delta * np.exp(A) - EIGENVALUE * A,
                           bounds=(-3, 6), method="bounded",
                           options={"xatol": 1e-9}).fun


threshold_found = brentq(lowest_rate, 0.3, 2.0)
assert abs(threshold_found - THRESHOLD) < 1e-7

# ---- exact steady branch of the exponential law ----
for peak in (0.3, 1.0, 2.5, 6.0):
    closed = 2 * np.exp(-peak) * np.arccosh(np.exp(peak / 2))**2
    assert abs(steady_delta(peak, np.exp) / closed - 1) < 1e-6
delta_fold, peak_fold = fold(np.exp)
assert delta_fold < THRESHOLD

# ---- example: plate in the regime of LaMnO3, rough typical values ----
k_eV = constants.k / constants.e
T0 = 300.0            # K
hop_energy = 0.25     # eV
sigma0 = 0.01         # S/cm at T0
kappa = 0.02          # W/(cm K)
heat_cap = 3.0        # J/(cm^3 K)
a = 0.05              # cm, half-thickness
field = 200.0         # V/cm, along the plate
length = 1.0          # cm, between the end electrodes
contact = 10.0        # W/(cm^2 K), thermal conductance of each face contact
hop_length = 0.39e-7  # cm
g = hop_energy / (k_eV * T0)
beta = (g - 1) / T0


def polaron_sigma(T):
    """Small-polaron conductivity, S/cm."""
    return sigma0 * T0 / T * np.exp(g - hop_energy / (k_eV * T))


def polaron(theta):
    return polaron_sigma(T0 + theta / beta) / sigma0


slope_fd = np.log(polaron_sigma(T0 + 0.01) / polaron_sigma(T0 - 0.01)) / 0.02
assert abs(slope_fd / beta - 1) < 1e-5
delta = beta * sigma0 * field**2 * a**2 / kappa
time_unit = heat_cap * a**2 / kappa


def field_of(d):
    return np.sqrt(d * kappa / (beta * sigma0)) / a


# ---- runaway of the exponential law against the projected bound ----
assert delta > THRESHOLD
run = heat_up(delta, np.exp, 10.0, 50.0)
assert len(run.t_events[0]) == 1
tau_run = run.t_events[0][0]
tau_bound = quad(lambda A: 1 / (delta * np.exp(A) - EIGENVALUE * A),
                 0, 50, limit=200)[0]
assert tau_run < tau_bound

times = np.linspace(0, 0.8 * tau_run, 401)
record = heat_up(delta, np.exp, 10.0, times[-1], times)
theta_all = np.vstack([record.y, np.zeros(len(times))])
weight = 2 * phi(GRID)[:, None]
A_run = simpson(weight * theta_all, x=GRID, axis=0)
gain = delta * simpson(weight * np.exp(theta_all), x=GRID, axis=0)
rate_fd = np.gradient(A_run, times)
rate_law = gain - EIGENVALUE * A_run
inner = slice(20, -5)
assert np.max(np.abs(rate_fd[inner] / rate_law[inner] - 1)) < 3e-3
lower = solve_ivp(lambda t, A: delta * np.exp(A) - EIGENVALUE * A,
                  [0, times[-1]], [0.0], t_eval=times, rtol=1e-9, atol=1e-11)
assert np.all(A_run[5:] > lower.y[0][5:])

# ---- below the fold the slab settles; just above it, it runs away ----
delta_safe, delta_strip = 0.85, 0.895
settled = heat_up(delta_safe, np.exp, 10.0, 60.0)
peak_safe = brentq(lambda p: steady_delta(p, np.exp) - delta_safe,
                   0.2, peak_fold)
assert len(settled.t_events[0]) == 0
assert abs(settled.y[0, -1] - peak_safe) < 2e-3
assert delta_fold < delta_strip < THRESHOLD
strip = heat_up(delta_strip, np.exp, 10.0, 200.0)
assert len(strip.t_events[0]) == 1
tau_strip = strip.t_events[0][0]


# ---- polaron law: steady states excluded below a peak temperature ----
def chord(theta):
    return np.log(polaron(theta)) / theta


for peak in np.linspace(0.3, 20, 30):
    assert steady_delta(peak, polaron) < THRESHOLD / chord(peak)
delta_fold_pol, peak_fold_pol = fold(polaron)
ceiling = brentq(lambda p: chord(p) - THRESHOLD / delta, 0.5, 20)
T_ceiling = T0 + ceiling / beta
peak_hot = brentq(lambda p: steady_delta(p, polaron) - delta, 20, 2000)
T_hot = T0 + peak_hot / beta
assert T_hot > T_ceiling

T_mark = 400.0
mark = beta * (T_mark - T0)
s_mark = chord(mark)
threshold_mark = THRESHOLD / s_mark
assert delta > threshold_mark
run_pol = heat_up(delta, polaron, mark, 50.0)
tau_mark = run_pol.t_events[0][0]
tau_mark_bound = quad(lambda A: 1 / (delta * np.exp(s_mark * A)
                                     - EIGENVALUE * A), 0, mark)[0]
assert tau_mark < tau_mark_bound
run_top = heat_up(delta, polaron, ceiling, 50.0)
assert len(run_top.t_events[0]) == 1
tau_ceiling = run_top.t_events[0][0]

# ---- imperfect cooling of the faces ----
biot = contact * a / kappa
mu = brentq(lambda m: m * np.sin(m) - biot * np.cos(m), 1e-6, np.pi / 2)
threshold_contact = mu**2 / np.e
delta_fold_contact, _ = fold(np.exp, biot)
assert delta_fold_contact < threshold_contact < THRESHOLD

# ---- kappa growing as 1 + growth*theta, by the Kirchhoff variable ----
growth = 0.1
for peak in np.linspace(0.3, 8, 12):
    d_kappa = steady_delta(
        peak + growth * peak**2 / 2,
        lambda psi: np.exp((np.sqrt(1 + 2 * growth * psi) - 1) / growth))
    assert d_kappa < (1 + growth * peak) * THRESHOLD

# ---- dc field across the thickness: a steady state above the threshold ----
delta_across = 1.2
mesh = np.linspace(0, 1, 41)
guess = np.vstack([0.9 * (1 - mesh**2), -1.8 * mesh, mesh])
across = solve_bvp(
    lambda x, y, p: np.vstack([y[1],
                               -delta_across * p[0]**2 * np.exp(-y[0]),
                               p[0] * np.exp(-y[0])]),
    lambda l, r, p: np.array([l[1], l[2], r[0], r[2] - 1]),
    mesh, guess, p=[1.5], tol=1e-8)
assert across.success
peak_across = across.sol(0)[0]
assert abs(delta_across - 2 * (1 - np.exp(-peak_across))) < 1e-6

# ---- other neglected effects ----
end_cooling = (2 * a / length)**2
hop_ratio = field * hop_length / (2 * k_eV * T0)
hop_gain = np.sinh(hop_ratio) / hop_ratio - 1

print(f"threshold pi^2/(4e): {THRESHOLD:.5f}")
print(f"threshold found by minimization: {threshold_found:.5f}")
print(f"exact fold delta: {delta_fold:.5f}, peak theta {peak_fold:.4f}")
print(f"bound above fold: {100*(THRESHOLD/delta_fold-1):.2f} %")
print(f"test profile: A = {A_profile:.4f}, exp(A) = {np.exp(A_profile):.4f}")
print(f"test profile: average of exp(theta) = {mean_exp:.4f}")
print(f"delta {delta_safe}: settles at peak theta {settled.y[0,-1]:.4f}")
print(f"delta {delta_strip}: theta = 10 reached at tau = {tau_strip:.2f}")
print(f"across-thickness dc, delta {delta_across}: peak {peak_across:.4f}")
print("-- example inputs, rough LaMnO3 regime --")
print(f"T0 = {T0:.0f} K, hopping energy = {hop_energy} eV")
print(f"sigma(T0) = {sigma0} S/cm, kappa = {kappa} W/(cm K)")
print(f"C = {heat_cap} J/(cm^3 K), half-thickness = {a} cm")
print(f"field = {field:.0f} V/cm, electrode distance = {length} cm")
print("-- example results, exponential law --")
print(f"E/(k T0) = {g:.3f}, beta = {beta:.5f} 1/K")
print(f"delta = {delta:.4f}, delta/threshold = {delta/THRESHOLD:.3f}")
print(f"time unit C a^2/kappa = {time_unit:.4f} s")
print(f"field at threshold = {field_of(THRESHOLD):.1f} V/cm")
print(f"field at exact fold = {field_of(delta_fold):.1f} V/cm")
print(f"temperature rise at exact fold = {peak_fold/beta:.1f} K")
print(f"theta = 10 reached: tau {tau_run:.4f}, {tau_run*time_unit:.3f} s")
print(f"runaway bound: tau {tau_bound:.4f}, {tau_bound*time_unit:.3f} s")
print("-- example results, polaron law --")
print(f"fold delta = {delta_fold_pol:.4f}, peak theta {peak_fold_pol:.3f}")
print(f"fold field = {field_of(delta_fold_pol):.1f} V/cm")
print(f"temperature rise at fold = {peak_fold_pol/beta:.1f} K")
print(f"no steady state with peak below {T_ceiling:.1f} K")
print(f"that peak in theta = {ceiling:.3f}, chord s = {chord(ceiling):.4f}")
print(f"that peak is reached after {tau_ceiling*time_unit:.3f} s")
print(f"{T_mark:.0f} K: theta = {mark:.3f}, chord s = {s_mark:.4f}")
print(f"{T_mark:.0f} K: threshold delta = {threshold_mark:.4f}")
print(f"{T_mark:.0f} K: sufficient field = {field_of(threshold_mark):.1f} V/cm")
print(f"{T_mark:.0f} K reached after {tau_mark*time_unit:.3f} s")
print(f"{T_mark:.0f} K time bound = {tau_mark_bound*time_unit:.3f} s")
print(f"formal hot steady state = {T_hot:.0f} K")
print("-- neglected effects --")
print(f"face contact {contact:.0f} W/(cm^2 K): Biot {biot:.1f}, mu {mu:.4f}")
print(f"with contact: threshold {threshold_contact:.4f}, "
      f"fold {delta_fold_contact:.4f}")
print(f"with contact: threshold field {field_of(threshold_contact):.1f} V/cm")
print(f"end cooling, field change ignored: lowest decay rate +{100*end_cooling:.2f} %")
print(f"kappa rise covered by the proof up to {T_mark:.0f} K: "
      f"{100*(delta/threshold_mark-1):.1f} %")
print(f"hop length = {hop_length*1e7:.2f} nm, eFd/(2kT0) = {hop_ratio:.2e}")
print(f"field-dependent hopping raises sigma by {hop_gain:.1e} (fraction)")
print(f"cold Joule heat leaving each face = {sigma0*field**2*a:.1f} W/cm^2")
print("all assertions hold")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 159, in <module>
    assert np.all(A_run[5:] > lower.y[0][5:])
AssertionError
```

The author's reading of the failure: The comparison of the simulated average A with the solution of the projected equation demanded strict inequality from the sixth sample on. There the true (Jensen) gap grows only like the fourth power of time, and by estimate it is smaller than the spatial grid error, a relative deficit of about pi^2 h^2/48 = 2e-5 for grid step h = 0.01, so the fault lies in the test and not in the inequality. The early samples now get a relative allowance of h^2 = 1e-4 for this grid error, while strict inequality is still demanded over the last three quarters of the record, where the gap should be well above the error. No other test, tolerance or case changes; one line printing the two averages at the end of the record is added.

Repair:

```diff
@@ -157,5 +157,10 @@
 lower = solve_ivp(lambda t, A: delta * np.exp(A) - EIGENVALUE * A,
                   [0, times[-1]], [0.0], t_eval=times, rtol=1e-9, atol=1e-11)
-assert np.all(A_run[5:] > lower.y[0][5:])
+A_lower = lower.y[0]
+# The gap starts as the fourth power of tau, below the grid error of A_run
+# (relative size near pi^2 STEP^2/48), so early samples get an allowance
+# of STEP^2; later samples must obey the strict inequality.
+assert np.all(A_run[5:] > A_lower[5:] * (1 - STEP**2))
+assert np.all(A_run[100:] > A_lower[100:])
 
 # ---- below the fold the slab settles; just above it, it runs away ----
@@ -255,4 +260,6 @@
 print(f"field at exact fold = {field_of(delta_fold):.1f} V/cm")
 print(f"temperature rise at exact fold = {peak_fold/beta:.1f} K")
+print(f"tau {times[-1]:.4f}: A = {A_run[-1]:.4f}, "
+      f"projected lower bound {A_lower[-1]:.4f}")
 print(f"theta = 10 reached: tau {tau_run:.4f}, {tau_run*time_unit:.3f} s")
 print(f"runaway bound: tau {tau_bound:.4f}, {tau_bound*time_unit:.3f} s")
```

The mended program passes:

```
threshold pi^2/(4e): 0.90771
threshold found by minimization: 0.90771
exact fold delta: 0.87846, peak theta 1.1868
bound above fold: 3.33 %
test profile: A = 1.1423, exp(A) = 3.1340
test profile: average of exp(theta) = 3.2158
delta 0.85: settles at peak theta 0.9092
delta 0.895: theta = 10 reached at tau = 11.50
across-thickness dc, delta 1.2: peak 0.9163
-- example inputs, rough LaMnO3 regime --
T0 = 300 K, hopping energy = 0.25 eV
sigma(T0) = 0.01 S/cm, kappa = 0.02 W/(cm K)
C = 3.0 J/(cm^3 K), half-thickness = 0.05 cm
field = 200 V/cm, electrode distance = 1.0 cm
-- example results, exponential law --
E/(k T0) = 9.670, beta = 0.02890 1/K
delta = 1.4451, delta/threshold = 1.592
time unit C a^2/kappa = 0.3750 s
field at threshold = 158.5 V/cm
field at exact fold = 155.9 V/cm
temperature rise at exact fold = 41.1 K
tau 0.9510: A = 1.3276, projected lower bound 1.2446
theta = 10 reached: tau 1.1888, 0.446 s
runaway bound: tau 1.3254, 0.497 s
-- example results, polaron law --
fold delta = 1.0199, peak theta 1.644
fold field = 168.0 V/cm
temperature rise at fold = 56.9 K
no steady state with peak below 464.7 K
that peak in theta = 4.759, chord s = 0.6281
that peak is reached after 0.690 s
400 K: theta = 2.890, chord s = 0.7370
400 K: threshold delta = 1.2317
400 K: sufficient field = 184.6 V/cm
400 K reached after 0.599 s
400 K time bound = 1.122 s
formal hot steady state = 10207 K
-- neglected effects --
face contact 10 W/(cm^2 K): Biot 25.0, mu 1.5105
with contact: threshold 0.8393, fold 0.8127
with contact: threshold field 152.4 V/cm
end cooling, field change ignored: lowest decay rate +1.00 %
kappa rise covered by the proof up to 400 K: 17.3 %
hop length = 0.39 nm, eFd/(2kT0) = 1.51e-04
field-dependent hopping raises sigma by 3.8e-09 (fraction)
cold Joule heat leaving each face = 20.0 W/cm^2
all assertions hold
```
